**Vacancy diffusion on a simple cubic oxygen sublattice**

A vacancy that jumps to each of six neighbours at rate \(\Gamma=\nu e^{-E/kT}\) has diffusion coefficient \(D=\Gamma a^2\), and its root-mean-square displacement along one axis reaches \(L\) at \(t=L^2/(2D)\). Here \(a\) is the jump length, \(E\) the barrier, \(\nu\) the attempt frequency per direction, \(k\) Boltzmann's constant and \(T\) the temperature. For 0.26 nm, 0.70 eV, \(10^{13}\) Hz, 300 K and 2.0 nm, the output gives \(D=1.176\) nm²/s and \(t=1.700\) s. The program asserts agreement of the formulas with three-dimensional random walks, a master equation and linear equations for mean exit times. It also asserts the harmonic rate law against the thermal flux in a cosine well, and the quantum factor against a sum over levels and a transmission integral. For a vacancy of charge +2 in a field along a cube axis, the mean displacement reaches \(L\) in a time shorter than the field-free \(t\) by a factor of 9.1 at 1 MV/cm and 587 at 5 MV/cm. Heating to 360 K shortens the field-free time by a factor of 91, and a 0.1 eV change in the barrier alters it by a factor of 48.

## Numerical check

```python
"""
Result under test: a vacancy on a simple cubic sublattice, jumping to each of
six neighbours at rate G = nu*exp(-E/kT), has D = G*a^2, and its rms
displacement along one axis reaches L at t = L^2/(2D).
a: jump length (nm), E: barrier (eV), nu: attempts per direction (Hz),
T: temperature (K), L: distance (nm), q: vacancy charge in units of e.
The program also sizes field, heat, barrier error, quantum and image effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import erfc

a, E, nu, T, L = 0.26, 0.7, 1.0e13, 300.0, 2.0
q, kappa, gate_distance = 2, 25.0, 1.0
k_eV = const.k / const.e
kT = k_eV * T
boltzmann = np.exp(-E / kT)
G = nu * boltzmann
D = G * a**2
t = L**2 / (2 * D)
assert abs(t - 1.7) < 0.05

# Thermal flux out of a cosine well, compared with the harmonic rate law.
mass = 15.999 * const.atomic_mass
a_m = a * 1e-9


def cosine_potential(x):
    """Potential in eV at x in units of the jump length."""
    return 0.5 * E * (1 - np.cos(2 * np.pi * x))


well_integral = a_m * quad(
    lambda x: np.exp(-cosine_potential(x) / kT), -0.5, 0.5, points=[0])[0]
flux_rate = (np.sqrt(const.k * T / (2 * np.pi * mass))
             * boltzmann / well_integral)
curvature = 2 * np.pi**2 * E * const.e / a_m**2
nu_cosine = np.sqrt(curvature / mass) / (2 * np.pi)
rate_ratio = flux_rate / (nu_cosine * boltzmann)
# Anharmonicity of the well is of relative order kT/(4E), about one percent.
assert abs(rate_ratio - 1) < 0.02

# Explicit three-dimensional random walks with exponential waiting times.
rng = np.random.default_rng(12)
walkers, max_jumps = 20000, 300
waits = rng.exponential(1 / (6 * G), size=(walkers, max_jumps))
arrival = np.cumsum(waits, axis=1)
assert arrival[:, -1].min() > t
done = arrival <= t
direction = rng.integers(0, 6, size=(walkers, max_jumps))
coords = []
for axis in range(3):
    plus = np.sum(done & (direction == 2 * axis), axis=1)
    minus = np.sum(done & (direction == 2 * axis + 1), axis=1)
    coords.append(a * (plus - minus))
x2_walk = np.mean(coords[0]**2)
r2_walk = np.mean(sum(c**2 for c in coords))
# The statistical error of the mean square is about one percent.
assert abs(x2_walk / L**2 - 1) < 0.04
assert abs(r2_walk / (6 * D * t) - 1) < 0.03


def evolve(rate_up, rate_down, time, half_width=80):
    """Solve the master equation for the position along one axis."""
    sites = np.arange(-half_width, half_width + 1)
    generator = np.zeros((sites.size, sites.size))
    for i in range(sites.size - 1):
        generator[i + 1, i] += rate_up
        generator[i, i] -= rate_up
        generator[i, i + 1] += rate_down
        generator[i + 1, i + 1] -= rate_down
    return sites, expm(generator * time)[:, half_width]


sites, prob = evolve(G, G, t)
x2_master = np.sum(prob * (a * sites)**2)
assert abs(x2_master / L**2 - 1) < 1e-6
beyond_lattice = prob[np.abs(sites) * a > L].sum()
beyond_gauss = erfc(1 / np.sqrt(2))
# The first site beyond L is 8, whose cell begins at 7.5 jump lengths.
assert abs(beyond_lattice - erfc(7.5 * a / (L * np.sqrt(2)))) < 0.005

# Mean first-exit times from linear equations for the survival time.
N = 8


def chain(size):
    return G * (2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1))


exit_both = np.linalg.solve(chain(2 * N - 1), np.ones(2 * N - 1))[N - 1]
wall = chain(N)
wall[0, 0] = G
exit_wall = np.linalg.solve(wall, np.ones(N))[0]
assert abs(exit_both / ((N * a)**2 / (2 * D)) - 1) < 1e-9
assert abs(exit_wall / (N * (N + 1) / (2 * G)) - 1) < 1e-9
# The reflecting-wall time tends to L^2/(2D) for many planes.
many = 1000
long_wall = chain(many)
long_wall[0, 0] = G
long_exit = np.linalg.solve(long_wall, np.ones(many))[0]
assert abs(long_exit / ((many * a)**2 / (2 * D)) - 1) < 0.002

# Drift of a charged vacancy; 1 MV/cm equals 0.1 V/nm.
field_rows = []
for field in (1.0, 5.0):
    work = q * 0.1 * field * a
    speed = 2 * G * a * np.sinh(work / (2 * kT))
    drift_time = L / speed
    n, p = evolve(G * np.exp(work / (2 * kT)),
                  G * np.exp(-work / (2 * kT)), drift_time)
    assert abs(np.sum(p * n) * a / L - 1) < 1e-6
    x_well = np.linspace(-0.2, 0.2, 40001)
    x_top = np.linspace(0.3, 0.7, 40001)
    barrier = (np.max(cosine_potential(x_top) - work * x_top)
               - np.min(cosine_potential(x_well) - work * x_well))
    # The quadratic field term is below 0.006 eV for these fields.
    assert abs(barrier - (E - work / 2)) < 0.006
    field_rows.append((field, 0.1 * field * L, work, drift_time,
                       E - work / 2, barrier))


def time_for(barrier, temperature):
    return L**2 * np.exp(barrier / (k_eV * temperature)) / (2 * nu * a**2)


T_hot = 360.0
t_hot = time_for(E, T_hot)
t_low, t_high = time_for(E - 0.1, T), time_for(E + 0.1, T)

# Quantum factor from oscillator levels and parabolic-barrier transmission.
u = const.h * nu / (const.k * T)
level_sum = np.sum(np.exp(-(np.arange(200) + 0.5) * u))
well_factor = (1 / u) / level_sum
barrier_factor = quad(
    lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
    -30, 60, points=[0], limit=200)[0]
quantum = well_factor * barrier_factor
assert abs(quantum / (np.sinh(u / 2) / np.sin(u / 2)) - 1) < 1e-6

# Work against the image force, compared with the closed image energy.
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
image = quad(lambda z: coulomb * q**2 / (kappa * (2 * z)**2),
             gate_distance, np.inf)[0]
assert abs(image / (coulomb * q**2 / (4 * kappa * gate_distance)) - 1) < 1e-7

print(f"Jump length: {a:.2f} nm; distance: {L:.1f} nm")
print(f"Barrier: {E:.2f} eV; temperature: {T:.0f} K")
print(f"Attempt frequency per direction: {nu:.1e} Hz")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Barrier over kT: {E / kT:.3f} (no unit)")
print(f"Boltzmann factor: {boltzmann:.4e} (no unit)")
print(f"Jump rate per direction: {G:.3f} 1/s")
print(f"Total jump rate, six directions: {6 * G:.2f} 1/s")
print(f"Mean residence time on a site: {1 / (6 * G):.5f} s")
print(f"Diffusion coefficient: {D:.4f} nm^2/s")
print(f"Diffusion coefficient, converted: {100 * D:.2f} angstrom^2/s")
print(f"One-axis diffusion time: {t:.3f} s")
print(f"Time if attempts are shared by six directions: {6 * t:.2f} s")
print(f"Distance in jump lengths: {L / a:.3f} (no unit)")
print(f"Mean jumps along the axis: {2 * G * t:.2f} (count)")
print(f"Mean jumps in all directions: {6 * G * t:.1f} (count)")
print(f"Cosine well, attempt frequency: {nu_cosine:.3e} Hz")
print(f"Cosine well, flux rate / harmonic rate: {rate_ratio:.4f}")
print(f"Random walks, mean square x: {x2_walk:.3f} nm^2")
print(f"Random walks, mean square r: {r2_walk:.3f} nm^2")
print(f"Master equation, mean square x: {x2_master:.6f} nm^2")
print(f"Fraction beyond distance, lattice: {beyond_lattice:.4f}")
print(f"Fraction beyond distance, Gaussian: {beyond_gauss:.4f}")
print(f"Planes in exit tests: {N} (count), {N * a:.2f} nm")
print(f"Mean exit time, two open sides: {exit_both:.3f} s")
print(f"Mean exit time, one reflecting wall: {exit_wall:.3f} s")
print(f"Vacancy charge: {q} e")
for field, volts, work, drift_time, linear, barrier in field_rows:
    print(f"Field: {field:.1f} MV/cm; film voltage: {volts:.1f} V")
    print(f"  Field work per jump: {work:.3f} eV")
    print(f"  Drift time: {drift_time:.5f} s")
    print(f"  Time ratio, diffusion / drift: {t / drift_time:.1f}")
    print(f"  Forward barrier, linear: {linear:.4f} eV")
    print(f"  Forward barrier, tilted cosine: {barrier:.4f} eV")
print(f"Diffusion time at {T_hot:.0f} K: {t_hot:.4f} s")
print(f"Speed-up at {T_hot:.0f} K: {t / t_hot:.1f} (no unit)")
print(f"Time with barrier {E - 0.1:.1f} eV: {t_low:.4f} s")
print(f"Time with barrier {E + 0.1:.1f} eV: {t_high:.1f} s")
print(f"Time factor for 0.1 eV: {t_high / t:.1f} (no unit)")
print(f"Quantum energy over kT: {u:.3f} (no unit)")
print(f"Quantum factor, well: {well_factor:.3f} (no unit)")
print(f"Quantum factor, barrier: {barrier_factor:.3f} (no unit)")
print(f"Quantum factor, whole rate: {quantum:.3f} (no unit)")
print(f"Diffusion time with quantum factor: {t / quantum:.3f} s")
print(f"Relative permittivity, rough: {kappa:.0f} (no unit)")
print(f"Image energy depth at {gate_distance:.1f} nm: {image:.4f} eV")
print(f"Image energy over kT: {image / kT:.2f} (no unit)")
print("success")
```

Output:

```
Jump length: 0.26 nm; distance: 2.0 nm
Barrier: 0.70 eV; temperature: 300 K
Attempt frequency per direction: 1.0e+13 Hz
Thermal energy kT: 0.025852 eV
Barrier over kT: 27.077 (no unit)
Boltzmann factor: 1.7399e-12 (no unit)
Jump rate per direction: 17.399 1/s
Total jump rate, six directions: 104.39 1/s
Mean residence time on a site: 0.00958 s
Diffusion coefficient: 1.1762 nm^2/s
Diffusion coefficient, converted: 117.62 angstrom^2/s
One-axis diffusion time: 1.700 s
Time if attempts are shared by six directions: 10.20 s
Distance in jump lengths: 7.692 (no unit)
Mean jumps along the axis: 59.17 (count)
Mean jumps in all directions: 177.5 (count)
Cosine well, attempt frequency: 5.588e+12 Hz
Cosine well, flux rate / harmonic rate: 0.9904
Random walks, mean square x: 4.013 nm^2
Random walks, mean square r: 12.020 nm^2
Master equation, mean square x: 4.000000 nm^2
Fraction beyond distance, lattice: 0.3285
Fraction beyond distance, Gaussian: 0.3173
Planes in exit tests: 8 (count), 2.08 nm
Mean exit time, two open sides: 1.839 s
Mean exit time, one reflecting wall: 2.069 s
Vacancy charge: 2 e
Field: 1.0 MV/cm; film voltage: 0.2 V
  Field work per jump: 0.052 eV
  Drift time: 0.18670 s
  Time ratio, diffusion / drift: 9.1
  Forward barrier, linear: 0.6740 eV
  Forward barrier, tilted cosine: 0.6742 eV
Field: 5.0 MV/cm; film voltage: 1.0 V
  Field work per jump: 0.260 eV
  Drift time: 0.00290 s
  Time ratio, diffusion / drift: 587.4
  Forward barrier, linear: 0.5700 eV
  Forward barrier, tilted cosine: 0.5749 eV
Diffusion time at 360 K: 0.0186 s
Speed-up at 360 K: 91.2 (no unit)
Time with barrier 0.6 eV: 0.0355 s
Time with barrier 0.8 eV: 81.4 s
Time factor for 0.1 eV: 47.9 (no unit)
Quantum energy over kT: 1.600 (no unit)
Quantum factor, well: 1.110 (no unit)
Quantum factor, barrier: 1.115 (no unit)
Quantum factor, whole rate: 1.238 (no unit)
Diffusion time with quantum factor: 1.374 s
Relative permittivity, rough: 25 (no unit)
Image energy depth at 1.0 nm: 0.0576 eV
Image energy over kT: 2.23 (no unit)
success
```
